# Belavin–Polyakov lower bound for the gradient energy of polar skyrmions: a program that tests the result

```python
"""
Result under test: for polarization P*n(x,y), |n| = 1, uniform along z, with
energy density (g/2)*|grad(P n)|^2, the energy per unit length satisfies
    E >= 4*pi*g*P^2*|Q|,   Q = (1/4 pi) * integral of n.(dn/dx x dn/dy).
g: gradient coefficient, P: fixed magnitude, Q: skyrmion number,
w: stereographic coordinate of n (w = infinity is n = +z), R: skyrmion radius
(where n lies in the plane). Reduced energy means E/(g P^2).
The material numbers are rough typical values for a PbTiO3 layer.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid, trapezoid

# ---------- symbolic test of the completed square ----------
th, ph, tx, ty, px, py = sp.symbols("th ph tx ty px py", real=True)
n_sym = sp.Matrix([sp.sin(th)*sp.cos(ph), sp.sin(th)*sp.sin(ph), sp.cos(th)])
nx_sym = n_sym.diff(th)*tx + n_sym.diff(ph)*px
ny_sym = n_sym.diff(th)*ty + n_sym.diff(ph)*py
q_sym = n_sym.dot(nx_sym.cross(ny_sym))
for sign in (1, -1):
    square = nx_sym + sign*n_sym.cross(ny_sym)
    difference = (square.dot(square) - nx_sym.dot(nx_sym)
                  - ny_sym.dot(ny_sym) + 2*sign*q_sym)
    assert sp.simplify(sp.expand(difference)) == 0


# ---------- textures and whole-plane integration ----------
def direction(u, v):
    """Unit vector whose stereographic coordinate is w = u/v."""
    c = u*np.conj(v)
    a, b = np.abs(u)**2, np.abs(v)**2
    return np.array([2*c.real, 2*c.imag, a - b])/(a + b)


def derivatives(texture, x, y):
    h = 3e-5*(1 + np.hypot(x, y))
    dx = (texture(x + h, y) - texture(x - h, y))/(2*h)
    dy = (texture(x, y + h) - texture(x, y - h))/(2*h)
    return dx, dy


def plane_integrals(texture, n_rad=240, n_ang=512):
    """Reduced energy, skyrmion number, longitudinal share of |grad n|^2."""
    t, wt = np.polynomial.legendre.leggauss(n_rad)
    t, wt = (t + 1)/2, wt/2
    r = t/(1 - t)
    angle = 2*np.pi*(np.arange(n_ang) + 0.5)/n_ang
    x, y = np.outer(r, np.cos(angle)), np.outer(r, np.sin(angle))
    area = (wt*r/(1 - t)**2)[:, None]*2*np.pi/n_ang
    dx, dy = derivatives(texture, x, y)
    n = texture(x, y)
    grad2 = np.sum(dx**2 + dy**2, axis=0)
    q = np.sum(n*np.cross(dx, dy, axis=0), axis=0)
    total = np.sum(area*grad2)
    share = np.sum(area*(dx[0]**2 + dy[1]**2))/total
    return total/2, np.sum(area*q)/(4*np.pi), share


def single(radius, helicity):
    phase = np.exp(1j*helicity)
    return lambda x, y: direction(phase*(x + 1j*y), radius + 0j*x)


def rational(x, y):
    z = x + 1j*y
    return direction(z**2 - 1.2, 0.7*z + 1 + 0.5j)


def mirrored_rational(x, y):
    return rational(x, -y)


def mixed(x, y):
    z = x + 1j*y
    return direction(z**2 + 0.6*np.conj(z), 1 + 0*z)


def wall_profile(x, y):
    """Domain-wall-shaped skyrmion, radius/width = 3."""
    z, width = x + 1j*y, 0.5
    r = np.abs(z)
    return direction(-z/r*np.expm1(-2*r/width)/2,
                     np.sinh(3.0)*np.exp(-r/width) + 0j)


def pair(x, y):
    z = x + 1j*y
    return direction((z - 1)*(np.conj(z) + 1), 1 + 0*z)


cases = [("single, Bloch", single(1.0, np.pi/2), -1, True),
         ("two, holomorphic", rational, -2, True),
         ("two, antiholomorphic", mirrored_rational, 2, True),
         ("two, mixed", mixed, -2, False),
         ("one, wall profile", wall_profile, -1, False),
         ("pair of opposite Q", pair, 0, False)]
print("Texture: Q ; E/(4 pi g P^2) (dimensionless)")
for name, texture, expected_q, saturated in cases:
    energy, number, share = plane_integrals(texture)
    ratio = energy/(4*np.pi)
    assert abs(number - expected_q) < 1e-4
    if saturated:
        assert abs(ratio - abs(expected_q)) < 1e-4
    else:
        assert ratio > abs(expected_q) + 0.01
    print(f"  {name}: {number:+.4f} ; {ratio:.4f}")
    if name == "single, Bloch":
        longitudinal_share = share

# size and helicity do not change the gradient energy
size_energies = [plane_integrals(single(s, h))[0]/(4*np.pi)
                 for s, h in ((0.5, 0.0), (3.0, 1.0))]
assert max(abs(e - 1) for e in size_energies) < 1e-4
print("Same ratio, R=0.5 Neel and R=3 mixed helicity:",
      " ; ".join(f"{e:.4f}" for e in size_energies))

# ---------- skyrmion number by counting preimages of w0 ----------
print("Mixed texture, target w0: preimages ; signed count")
preimage_numbers = []
for w0 in (0.05 + 0.02j, 3.0 + 0.4j):
    # eliminate conj(z) from z^2 + 0.6 conj(z) = w0, then keep true solutions
    quartic = [1, 0, -2*w0, 0.6*0.36, w0**2 - 0.36*np.conj(w0)]
    roots = [z for z in np.roots(quartic)
             if abs(z**2 + 0.6*np.conj(z) - w0) < 1e-8]
    signed = int(sum(np.sign(4*abs(z)**2 - 0.36) for z in roots))
    assert signed == 2     # holomorphic orientation counts as Q = -1 each
    preimage_numbers.append(len(roots))
    print(f"  w0={w0:.2f}: {len(roots)} ; {signed:+d}")
assert preimage_numbers == [4, 2]

# ---------- stereographic densities against finite differences ----------
rng = np.random.default_rng(3)
xs, ys = rng.uniform(-1.5, 1.5, (2, 200))
dx, dy = derivatives(mixed, xs, ys)
z = xs + 1j*ys
wz2, wzbar2 = np.abs(2*z)**2, 0.36
denominator = (1 + np.abs(z**2 + 0.6*np.conj(z))**2)**2
q_num = np.sum(mixed(xs, ys)*np.cross(dx, dy, axis=0), axis=0)
assert np.allclose(np.sum(dx**2 + dy**2, axis=0),
                   8*(wz2 + wzbar2)/denominator, atol=1e-6)
assert np.allclose(q_num, -4*(wz2 - wzbar2)/denominator, atol=1e-6)

# ---------- worked example: rough PbTiO3 layer ----------
P_uC = 70.0            # uC/cm2
g = 0.03               # eV nm^3 / e^2
R = 4.0                # nm
thickness = 6.0        # nm
cell = 8.0             # nm, radius of the region belonging to one skyrmion
lattice = 0.4          # nm
eps_b = 10.0           # background relative permittivity
well = 0.5             # eV/nm^3, depth of the double well in |P|
K = 0.1                # eV/nm^3, cost K*(1 - n_z^2)
T = 300.0              # K
P = P_uC*1e-2/const.e*1e-18              # e/nm^2
eps0 = const.epsilon_0/const.e*1e-9      # e/(V nm)
gP2 = g*P**2                             # eV/nm
bound = 4*np.pi*gP2
kT = const.k*T/const.e
print(f"Input P = {P_uC:.0f} uC/cm2 ; g = {g:.2f} eV nm^3/e^2")
print(f"Input R = {R:.0f} nm ; thickness = {thickness:.0f} nm")
print(f"Input cell radius = {cell:.0f} nm ; lattice = {lattice:.1f} nm")
print(f"Input background permittivity = {eps_b:.0f} ; T = {T:.0f} K")
print(f"Input well depth = {well:.1f} ; K = {K:.1f} eV/nm^3")
print(f"P in e/nm^2 = {P:.3f}")
print(f"g P^2 = {gP2:.4f} eV/nm")
print(f"Bound for |Q|=1 = {bound:.3f} eV/nm = {bound/10:.4f} eV/angstrom")
print(f"Bound times thickness = {bound*thickness:.1f} eV")
print(f"kT = {kT:.4f} eV ; layer bound/kT = {bound*thickness/kT:.0f}")

# part of energy and of Q inside the cell, from numerical derivatives
bloch, neel = single(R, np.pi/2), single(R, 0.0)
r = np.linspace(1e-6, cell, 4001)
x, y = r*np.cos(0.3), r*np.sin(0.3)
dx, dy = derivatives(bloch, x, y)
inside_E = trapezoid(np.pi*r*np.sum(dx**2 + dy**2, axis=0), r)/(4*np.pi)
inside_Q = trapezoid(2*np.pi*r*np.sum(
    bloch(x, y)*np.cross(dx, dy, axis=0), axis=0), r)/(4*np.pi)
fraction = cell**2/(cell**2 + R**2)
assert abs(inside_E - fraction) < 1e-5 and abs(inside_Q + fraction) < 1e-5
print(f"Inside cell: energy fraction = {inside_E:.4f} ; Q = {inside_Q:.4f}")

# bound charge: none for Bloch, Gauss field for Neel
assert np.max(np.abs(dx[0] + dy[1])) < 1e-7
dx, dy = derivatives(neel, x, y)
line_charge = cumulative_trapezoid(-P*(dx[0] + dy[1])*2*np.pi*r, r, initial=0)
field = line_charge/(2*np.pi*r*eps0*eps_b)                  # V/nm
neel_energy = trapezoid(0.5*eps0*eps_b*field**2*2*np.pi*r, r)
ratio2 = (cell/R)**2
tilt_area = 4*np.pi*R**2*(np.log(1 + ratio2) - ratio2/(1 + ratio2))
depol_density = P**2/(2*eps0*eps_b)
assert abs(neel_energy/(depol_density*tilt_area) - 1) < 1e-4
field_at_R = abs(np.interp(R, r, field))*10                 # MV/cm
print(f"Neel radial field at r=R = {field_at_R:.1f} MV/cm")
print(f"Neel electrostatic energy in cell = {neel_energy:.0f} eV/nm")
print(f"  divided by the bound = {neel_energy/bound:.0f}")
centre_density = 4*gP2/R**2
print(f"Unscreened face-charge density = {depol_density:.1f} eV/nm^3")
print(f"Gradient density at centre = {centre_density:.3f} eV/nm^3")

# uniaxial anisotropy, growing with the logarithm of the cell radius
anisotropy = []
for outer in (cell, 10*cell, 100*cell):
    value = quad(lambda s: K*2*np.pi*s*(1 - bloch(s, 0.0)[2]**2), 0, outer,
                 limit=300, points=[R, 5*R] if outer > 5*R else [R])[0]
    k2 = (outer/R)**2
    formula = K*4*np.pi*R**2*(np.log(1 + k2) - k2/(1 + k2))
    assert abs(value/formula - 1) < 1e-6
    anisotropy.append(value)
print("Anisotropy energy, cell radius x1, x10, x100 =",
      " ; ".join(f"{a:.1f}" for a in anisotropy), "eV/nm")

# soft magnitude: trial state |P|/P = s(r), s^2 = 1 - c/(1+(r/R)^2)^2
c = centre_density/(2*well)
assert 0 < c < 1


def soft_density(rho):
    s2 = 1 - c/(1 + rho**2)**2
    slope2 = (2*c*rho/(1 + rho**2)**3)**2/s2
    local = (s2*centre_density/(1 + rho**2)**2
             + gP2/(2*R**2)*slope2 + well*(1 - s2)**2)
    return 2*np.pi*R**2*rho*local


soft_energy = quad(soft_density, 0, np.inf)[0]
assert soft_energy < bound
print(f"Soft trial: central |P|/P = {np.sqrt(1 - c):.3f}")
print(f"Soft trial energy = {soft_energy:.3f} eV/nm, "
      f"change {100*(soft_energy/bound - 1):.2f} %")
R_soft = np.sqrt(2*gP2/well)
print(f"Local estimate: central |P| vanishes at R = {R_soft:.2f} nm")

# gradient anisotropy: weight of (dPx/dx)^2 + (dPy/dy)^2 in the Bloch texture
assert abs(longitudinal_share - 1/6) < 1e-4
print(f"Longitudinal share of Bloch energy = {longitudinal_share:.4f}")


# finite lattice constant: nearest-neighbour sum of g P^2 (1 - n.n')
def lattice_shift(radius_in_sites, half_sites=400):
    s = np.arange(-half_sites, half_sites) + 0.5
    X, Y = np.meshgrid(s, s, indexing="ij")
    n = single(radius_in_sites, np.pi/2)(X, Y)
    bonds = 0.5*(np.sum((n[:, 1:] - n[:, :-1])**2)
                 + np.sum((n[:, :, 1:] - n[:, :, :-1])**2))
    edge = half_sites - 0.25       # mean half-width covered by the bonds
    outside = 8*quad(lambda a: 2*radius_in_sites**2/(
        radius_in_sites**2 + (edge/np.cos(a))**2), 0, np.pi/4)[0]
    return (bonds + outside)/(4*np.pi) - 1


shift = lattice_shift(R/lattice)
shift_fine = lattice_shift(2*R/lattice)
assert shift < 0 and abs(shift/shift_fine - 4) < 0.2
print(f"Lattice shift of energy = {100*shift:.3f} %")
print(f"  with half the lattice constant = {100*shift_fine:.3f} %")

print("checks complete")
```

Output:

```
Texture: Q ; E/(4 pi g P^2) (dimensionless)
  single, Bloch: -1.0000 ; 1.0000
  two, holomorphic: -2.0000 ; 2.0000
  two, antiholomorphic: +2.0000 ; 2.0000
  two, mixed: -2.0000 ; 2.5621
  one, wall profile: -1.0000 ; 1.7019
  pair of opposite Q: +0.0000 ; 1.9550
Same ratio, R=0.5 Neel and R=3 mixed helicity: 1.0000 ; 1.0000
Mixed texture, target w0: preimages ; signed count
  w0=0.05+0.02j: 4 ; +2
  w0=3.00+0.40j: 2 ; +2
Input P = 70 uC/cm2 ; g = 0.03 eV nm^3/e^2
Input R = 4 nm ; thickness = 6 nm
Input cell radius = 8 nm ; lattice = 0.4 nm
Input background permittivity = 10 ; T = 300 K
Input well depth = 0.5 ; K = 0.1 eV/nm^3
P in e/nm^2 = 4.369
g P^2 = 0.5727 eV/nm
Bound for |Q|=1 = 7.196 eV/nm = 0.7196 eV/angstrom
Bound times thickness = 43.2 eV
kT = 0.0259 eV ; layer bound/kT = 1670
Inside cell: energy fraction = 0.8000 ; Q = -0.8000
Neel radial field at r=R = 79.1 MV/cm
Neel electrostatic energy in cell = 2811 eV/nm
  divided by the bound = 391
Unscreened face-charge density = 17.3 eV/nm^3
Gradient density at centre = 0.143 eV/nm^3
Anisotropy energy, cell radius x1, x10, x100 = 16.3 ; 100.5 ; 193.0 eV/nm
Soft trial: central |P|/P = 0.926
Soft trial energy = 7.029 eV/nm, change -2.33 %
Local estimate: central |P| vanishes at R = 1.51 nm
Longitudinal share of Bloch energy = 0.1667
Lattice shift of energy = -0.166 %
  with half the lattice constant = -0.042 %
checks complete
```
